# Porosity and wall density of a low-k film from two critical angles

## Problem

A porous low-k film of the methylsilsesquioxane type lies on silicon. Its X-ray critical angle is measured at wavelength $\lambda=0.154$ nm (photon energy 8.05 keV), first with the film dry in vacuum and then with its pores filled by toluene condensed from vapour. No liquid lies on top of the film. The readings, chosen for this exercise, are

$$\theta_d=0.149^\circ\ \text{(dry)},\qquad \theta_f=0.168^\circ\ \text{(filled)},$$

each uncertain by $0.001^\circ$. Liquid toluene, C$_7$H$_8$, has a density of roughly 0.865 g/cm³ and a molar mass of 92.14 g/mol.

Find the accessible porosity $\phi$, which is the fraction of the film's volume that toluene can enter, and the electron density $\rho_w$ of the solid walls. Assume that the pores fill completely, that the film does not swell, and that there are no closed pores. Toluene in the pores is taken to have its bulk density.

## A tempting solution

The square of a critical angle is proportional to electron density. Filling removes the empty space, so the filled film seems to show the density of pore-free material, $\rho_w=\rho_f$. The dry film has the same walls diluted by voids, $\rho_d=(1-\phi)\rho_w$. Hence

$$\phi\overset{?}{=}1-\frac{\rho_d}{\rho_f}=1-\frac{\theta_d^2}{\theta_f^2}=1-\left(\frac{0.149}{0.168}\right)^2=0.213 .$$

This needs neither the wavelength nor any property of toluene, which is a warning. If the pores were filled with a liquid of negligible electron density, the two angles would coincide and the formula would report zero porosity for any film.

The proportionality and the dry balance are sound. The fault is the step $\rho_w=\rho_f$: a filled pore contains toluene, not wall material. The filled film is a mixture, and its density equals that of the walls only if $\phi=0$ or if toluene and wall have equal electron densities. The liquid's own density must therefore enter.

## From critical angle to electron density

The photon energy is taken to lie far above the main absorption edges, so that the electrons respond as if free. In a field $E\cos\omega t$, an electron of charge $-e$ obeys

$$m\ddot x=-eE\cos\omega t ,\qquad x=\frac{eE}{m\omega^2}\cos\omega t .$$

The second expression is the steady oscillation, as two differentiations confirm. With $\rho$ electrons per unit volume, the polarization is $-e\rho x$, so its amplitude is $P=-\rho e^2E/(m\omega^2)$. In Gaussian units,

$$\varepsilon=1+\frac{4\pi P}{E}=1-\frac{4\pi\rho e^2}{m\omega^2}.$$

Now put $\omega=2\pi c/\lambda$ and define the classical electron radius $r_e=e^2/(mc^2)=2.8179\times10^{-6}$ nm:

$$\frac{4\pi\rho e^2}{m\omega^2}=\frac{4\pi\rho e^2\lambda^2}{4\pi^2mc^2}=\frac{r_e\lambda^2\rho}{\pi}.$$

This is of order $10^{-5}$, so $n=\sqrt\varepsilon\approx1-\delta$ with $\delta=r_e\lambda^2\rho/(2\pi)$.

Angles are measured from the surface. Snell's law conserves the wave-vector component along the surface, $k\cos\theta$ with $k=2\pi/\lambda$. Inside the film, the normal component satisfies

$$k_z^2=k^2(\varepsilon-\cos^2\theta)=k^2\left(\sin^2\theta-\frac{r_e\lambda^2\rho}{\pi}\right).$$

It vanishes at the critical angle. For small angles in radians, $\sin\theta_c\approx\theta_c$, and therefore

$$\rho=\frac{\pi\theta_c^2}{r_e\lambda^2}. \tag{1}$$

At these angles, replacing $\sin^2\theta_c$ by $\theta_c^2$ changes $\rho$ by a relative amount $\theta_c^2/3$, which is below $3\times10^{-6}$.

## Why the mean density counts

A porous film is not uniform, so the $\rho$ in equation (1) needs a meaning. Consider a model in which wall and pore alternate as flat layers with period $p$. The field amplitude $\psi(z)$, for polarization parallel to the layers, obeys

$$\psi''+\left[k^2\sin^2\theta-4\pi r_e\rho(z)\right]\psi=0 ,$$

because $k^2r_e\lambda^2\rho/\pi=4\pi r_e\rho$. If $\psi$ hardly changes over one period, integration over that period gives

$$\Delta\psi'\approx-p\left[k^2\sin^2\theta-4\pi r_e\bar\rho\right]\psi ,$$

where $\bar\rho$ is the volume mean. The stack then acts as a uniform medium of density $\bar\rho$.

The leading correction shows when this fails. Let $V=4\pi r_e\rho$ with mean $\bar V$. At threshold the solution is periodic, $\psi=1+\chi$, where the small part $\chi$ has zero mean and obeys $\chi''=V-\bar V$ to first order. Averaging the wave equation over a period gives the threshold value

$$k^2\sin^2\theta_c=\bar V+\overline{(V-\bar V)\chi}=\bar V+\overline{\chi''\chi}=\bar V-\overline{\chi'^2}.$$

The last step is an integration by parts over a full period. In the wall layers, of thickness $(1-\phi)p$, the slope of $\chi'$ is $\phi\,\Delta V$, with $\Delta V$ the difference between wall and pore. Thus $\chi'$ is a triangular wave of peak-to-peak height $A=\phi(1-\phi)p\,\Delta V$ and mean square $A^2/12$. Dividing by $4\pi r_e$, the density read from the angle is too low by

$$\frac{4\pi r_e}{12}\,\phi^2(1-\phi)^2p^2(\rho_w-\rho_{\rm pore})^2 .$$

The error grows as the square of the period and is larger for the dry film, where the contrast is greater. The difference between filled and dry is then overestimated.

For layers with $\phi=0.30$ and $\rho_w=450$ nm⁻³, the full solution of the layered wave equation returns an apparent porosity of 0.3003 at a period of 2 nm, but 0.333 at 20 nm. The correction just derived predicts 0.332 for the second case. Real pores are not flat layers, so these figures indicate a scale and are not a correction to apply.

## The right solution

Take a film volume $\mathcal V$. When it is dry, only the walls contain electrons:

$$\rho_d\mathcal V=(1-\phi)\mathcal V\rho_w .$$

When it is filled, the walls are unchanged and toluene of electron density $\rho_t$ occupies $\phi\mathcal V$:

$$\rho_f\mathcal V=(1-\phi)\mathcal V\rho_w+\phi\mathcal V\rho_t=\rho_d\mathcal V+\phi\mathcal V\rho_t .$$

Subtraction removes the unknown walls, and equation (1) supplies the densities:

$$\boxed{\phi=\frac{\rho_f-\rho_d}{\rho_t}=\frac{\pi(\theta_f^2-\theta_d^2)}{r_e\lambda^2\rho_t}} \tag{2}$$

The dry balance then gives

$$\boxed{\rho_w=\frac{\rho_d}{1-\phi}=\frac{\pi\theta_d^2}{r_e\lambda^2(1-\phi)}} \tag{3}$$

The tempting formula can be written as $(\rho_f-\rho_d)/\rho_f=\phi\,\rho_t/\rho_f$. It is too small whenever $\rho_t<\rho_f$. Since $\rho_f$ lies between $\rho_t$ and $\rho_w$, this happens whenever toluene is less electron-dense than the walls and the film is not all pore.

**Numbers.** A toluene molecule has $7\times6+8\times1=50$ electrons, so

$$\rho_t=\frac{0.865\times6.022\times10^{23}}{92.14}\times50\ \text{cm}^{-3}=282.7\ \text{nm}^{-3}.$$

The angles are $\theta_d=2.6005$ mrad and $\theta_f=2.9322$ mrad, and $r_e\lambda^2/\pi=2.1273\times10^{-8}$ nm³. Equation (1) gives

$$\rho_d=\frac{(2.6005\times10^{-3})^2}{2.1273\times10^{-8}}=317.9\ \text{nm}^{-3},\qquad
\rho_f=\frac{(2.9322\times10^{-3})^2}{2.1273\times10^{-8}}=404.2\ \text{nm}^{-3}.$$

Their difference, taken before rounding, is 86.2 nm⁻³. Hence

$$\phi=\frac{86.2}{282.7}=0.305,\qquad \rho_w=\frac{317.9}{1-0.3051}=457.5\ \text{nm}^{-3}.$$

The wall density equals $4.575\times10^{23}$ electrons/cm³. If the wall composition is SiO$_{1.5}$CH$_3$, this corresponds to 1.46 g/cm³. The composition is an extra assumption, because the angles alone do not give a mass density.

## How well the angles fix the answer

From equation (1), $d\rho=2\rho\,d\theta/\theta$. An error of $0.001^\circ$ therefore gives

$$\sigma_d=\frac{2(317.9)(0.001)}{0.149}=4.27\ \text{nm}^{-3},\qquad
\sigma_f=\frac{2(404.2)(0.001)}{0.168}=4.81\ \text{nm}^{-3}.$$

With $\rho_t$ held fixed, equation (2) gives $d\phi=(d\rho_f-d\rho_d)/\rho_t$. For the walls, differentiate equation (3) and use $\rho_d/(1-\phi)=\rho_w$:

$$d\rho_w=\frac{d\rho_d}{1-\phi}+\frac{\rho_d\,d\phi}{(1-\phi)^2}
=\frac{d\rho_d+\rho_w\,d\phi}{1-\phi}
=\frac{(1-\rho_w/\rho_t)\,d\rho_d+(\rho_w/\rho_t)\,d\rho_f}{1-\phi}.$$

Independent errors add in quadrature:

$$\sigma_\phi=\frac{\sqrt{4.27^2+4.81^2}}{282.7}=0.023,$$

$$\sigma_w=\frac{\sqrt{(0.618\times4.27)^2+(1.618\times4.81)^2}}{0.695}=11.8\ \text{nm}^{-3}.$$

Here $\rho_w/\rho_t=1.618$. The results are $\phi=0.305\pm0.023$ and $\rho_w=457\pm12$ nm⁻³, with only the independent angle errors included. The tempting value 0.213 lies about four standard deviations below this porosity.

An offset common to both angles acts differently. The change in $\theta_f^2-\theta_d^2$ is then $2(\theta_f-\theta_d)\,d\theta$ to first order, which is small because the angles are close. An offset of $+0.001^\circ$ in both moves $\phi$ by only $+0.0019$, but $\rho_w$ by $+7.4$ nm⁻³. Measuring both states in the same alignment therefore protects the porosity more than the wall density.

## Finding the film's edge on silicon

Silicon has a higher electron density, 699.5 nm⁻³, and a critical angle of $0.221^\circ$. Between the film's critical angle and this value, the wave enters the film but is evanescent in the silicon. If nothing absorbs, energy conservation sends all the power back out, and the reflectivity stays at 1. Absorption, mainly in the film itself, makes the film's edge visible in this ideal layer model.

Take a 1000 nm film with sharp interfaces, a parallel beam and rough absorption indices (imaginary parts of $n$) of $4\times10^{-8}$ in the film and $1.7\times10^{-7}$ in silicon. At 50 evenly spaced angles from $0.175^\circ$ to $0.210^\circ$, the filled film's calculated reflectivity lies between 0.015 and 0.316. The interference extremes fall between these sampled angles: on a fine grid the reflectivity runs from about 0.004 to 0.326. Within $0.005^\circ$ of the critical angle, the steepest descent lies about $0.0003^\circ$ above it in both states, with the same film absorption used for each. Farther out, interference fringes can be steeper and must not be mistaken for the edge. Taking these points as the critical angles gives $\phi=0.3054$ and $\rho_w=459.5$ nm⁻³. The shift in $\theta^2$ is nearly equal in the two states, so it almost cancels in the porosity but remains in the wall density. A film absorption index between $3\times10^{-8}$ and $5\times10^{-8}$ moves this wall density by about $\pm0.4$ nm⁻³. At $2\times10^{-8}$ the steepest point in the window is already a fringe and not the edge. These shifts hold for a parallel beam. An angular spread of a few thousandths of a degree can move the steepest point by about as much as the assumed angle error, which again affects mainly the wall density. A fit of the whole reflectivity curve that includes the beam's spread is then safer.

## When the assumptions fail

**Incomplete filling.** If only a fraction $g$ of the accessible pore volume fills, then $\rho_f-\rho_d=g\phi\rho_t$. The true porosity is the value from equation (2) divided by $g$. For $g=0.95$ it is 0.321, and the wall density becomes 468 nm⁻³.

**Closed pores.** Let closed pores occupy a fraction $\phi_c$ of the film. They stay empty in both states and cancel in the subtraction, so equation (2) still gives the accessible porosity. The solid skeleton, however, has density $\rho_d/(1-\phi-\phi_c)$. For $\phi_c=0.03$ this is 478 nm⁻³, while equation (3) gives the mean over skeleton and closed pores.

**Swelling.** Let the thickness grow by a fraction $s$, with the solid volume unchanged and toluene taking up all the added volume. Per unit of dry film volume, the electron balance is

$$(1+s)\rho_f=\rho_d+(\phi+s)\rho_t .$$

Call the value from equation (2) $\phi_a$, so that $\rho_f=\rho_d+\phi_a\rho_t$. Inserting this and solving for the true dry porosity gives

$$\phi=(1+s)\phi_a-s\left(1-\frac{\rho_d}{\rho_t}\right).$$

For $s=0.01$ the result is $\phi=0.309$ and $\rho_w=460$ nm⁻³.

**Liquid above the film.** The refraction then occurs between toluene and film, and the critical angle depends on $\rho_f-\rho_t$. For this film it would be $0.092^\circ$, measured inside the liquid. Inserting that angle in equation (2) would give a negative porosity. Saturated vapour is harmless by comparison: at a rough pressure of 3.8 kPa near room temperature, its neglect changes $\phi$ by about $2\times10^{-4}$.

**Densities of liquid and wall.** If toluene in the pores were 1% denser than assumed, the results would be $\phi=0.302$ and $\rho_w=455.5$ nm⁻³. The wall electrons are also not quite free. Rough dispersion corrections for the assumed composition, mainly from silicon, raise the scattering per electron by about 1.0%, so equation (3) overstates the true wall electron density by about that much. The corresponding correction for toluene, roughly 0.25%, lowers $\phi$ to about 0.304 and brings the overstatement to about 1.1%.

## Reading the result for a real film

A porosity near 0.3 is plausible for a deliberately porous methylsilsesquioxane film, whose pores are typically a few nanometres across. The 1000 nm thickness suits a test film but is far above that of a typical insulating layer in a modern chip, and the edge calculation above does not cover such thin layers. Real films may contain closed pores or fill incompletely. With the sizes assumed here, 3% closed pores raise the skeleton density by about 21 nm⁻³, more than the angle uncertainty, while 5% unfilled pore volume raises the porosity by 0.016, somewhat less than its uncertainty. Two critical angles cannot reveal either effect, since they supply two numbers and both are already used for $\phi$ and $\rho_w$. The computed values are collected in the numerical output below.

## Numbers as computed

```
wavelength: 0.154 nm
photon energy: 8.05 keV
classical electron radius: 2.8179e-06 nm
r_e lam^2 / pi: 2.1273e-08 nm^3
critical angle dry: 0.149 deg = 2.6005 mrad
critical angle filled: 0.168 deg = 2.9322 mrad
uncertainty of each angle: 0.001 deg
toluene mass density (rough input): 0.865 g/cm^3
toluene molar mass: 92.14 g/mol
toluene electron density: 282.7 electrons/nm^3
delta dry: 3.381e-06; filled: 4.299e-06
film electron density dry: 317.9 electrons/nm^3
film electron density filled: 404.2 electrons/nm^3
difference filled - dry: 86.2 electrons/nm^3
ACCESSIBLE POROSITY: 0.305 +- 0.023
WALL ELECTRON DENSITY: 457.5 +- 11.8 electrons/nm^3
wall electron density: 4.575e+23 electrons/cm^3
wall mass density if SiO1.5CH3: 1.46 g/cm^3
density errors dry, filled: 4.27, 4.81 electrons/nm^3
common offset +0.001 deg: porosity change +0.0019
  same offset: wall density change +7.4 electrons/nm^3
pores 95 % filled: true porosity 0.321
  same case: wall density 468.3 electrons/nm^3
closed pores 0.03 of film: skeleton 478.1 electrons/nm^3
swelling 1 %: true dry porosity 0.3094
  same case: wall density 460.3 electrons/nm^3
toluene 1 % denser: porosity 0.3021, wall 455.5 electrons/nm^3
toluene vapour above film: 0.046 electrons/nm^3
  porosity missed through vapour: 1.6e-04
critical angle if immersed in liquid: 0.092 deg
layer-stack test, true values: 0.30, 450 electrons/nm^3
  period 2 nm: porosity 0.3003, wall 450.1 electrons/nm^3
  period 20 nm: porosity 0.3333, wall 456.1 electrons/nm^3
dispersion correction of wall (rough): 1.0 %
small-angle relative error of delta: 7.2e-07
film thickness: 1000 nm
absorption index film, Si: 4.0e-08, 1.7e-07 (rough)
silicon electron density: 699.5 electrons/nm^3
silicon critical angle: 0.221 deg
lowest lossless R, 0.175 to 0.210 deg: 1.000000
R with absorption, same range: 0.015 to 0.316
steepest edge minus critical angle, dry: +0.00030 deg
  filled: +0.00028 deg
from steepest edges: porosity 0.3054, wall 459.5 electrons/nm^3
unrounded reference: porosity 0.3051, wall 457.5 electrons/nm^3
```
